# Why Trapping Makes Photoconductance Lifetime Rise Steeply at Low Injection: verification in Python

```python
# Result under test: minority-electron traps in a p-type wafer make the
# photoconductance lifetime rise at low injection,
#     tau_app = tau_r * (1 + b*Nt/(dn + n1)),   b = mu_p/(mu_n + mu_p),
# while the true lifetime dn/G of free electrons stays tau_r.
# dn, dp: excess free electrons, holes; nt: trapped electrons; Nt: traps;
# n1: free density that half-fills the traps; G: pair generation rate;
# cn, cp: capture coefficients of the traps for electrons and holes.
# Densities in cm^-3, times in s unless a name or comment says otherwise;
# the rate-equation integrator takes densities in 1e12 cm^-3 and times in us,
# and the variables times and late are in us too.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import expit

q, kB, hbar = const.e, const.k, const.hbar
T = 300.0
kT_eV = kB * T / q
p0, ni = 1e16, 1e10
n0 = ni**2 / p0
tau_r = 20e-6
Nt, depth_eV = 1e14, 0.45
cn = 1e-8
mu_n, mu_p = 1200.0, 400.0
thickness = 180e-4
mass = 1.08 * const.m_e
eps = 11.7 * const.epsilon_0 / 100      # F/cm


def band_density(temp):
    return 2 * (mass * kB * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6


def half_filling_density(temp):
    return band_density(temp) * np.exp(-depth_eV * q / (kB * temp))


n1 = half_filling_density(T)
p1 = ni**2 / n1
b = mu_p / (mu_n + mu_p)
B = b * Nt

# --- trap filling against a Fermi-Dirac integral over the band ---
fermi_eV = -0.43                        # measured from the band edge
dos = (2 * mass)**1.5 / (2 * np.pi**2 * hbar**3) * (kB * T)**1.5 * 1e-6
integral = quad(lambda s: 2 * s * s * expit(-(s * s - fermi_eV / kT_eV)),
                0, 8, epsabs=0, epsrel=1e-10)[0]
n_band = dos * integral
filling = expit((fermi_eV + depth_eV) / kT_eV)
assert abs(n_band / (n_band + n1) / filling - 1) < 1e-6

# --- full nonlinear rate equations, integrated in time ---
SCALE = 1e12                            # density unit of the integrator


def rates(t_us, y, G, traps, cp):
    dn, dp, nt = np.asarray(y) * SCALE
    n, p = n0 + dn, p0 + dp
    deep = (n * p - n0 * p0) / (tau_r * (p + ni) + tau_r * (n + ni))
    trapping = cn * (n * (traps - nt) - n1 * nt)
    hole_loss = cp * (p * nt - p1 * (traps - nt))
    change = [G - deep - trapping, G - deep - hole_loss,
              trapping - hole_loss]
    return np.array(change) * 1e-6 / SCALE


def evolve(y, G, traps, cp, times_us):
    sol = solve_ivp(rates, (0, times_us[-1]), y, method="LSODA",
                    t_eval=times_us, args=(G, traps, cp),
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y


def steady(G, traps=Nt, cp=0.0):
    dark = [0.0, 0.0, traps * n0 / (n0 + n1) / SCALE]
    return evolve(dark, G, traps, cp, [0.0, 6e4])[:, -1]


def conductivity(y):
    return q * (mu_n * y[0] + mu_p * y[1]) * SCALE      # S/cm


def apparent_density(y):
    return conductivity(y) / (q * (mu_n + mu_p))


print("INPUTS: rough values for a p-type silicon wafer")
print(f"T = {T:.0f} K, holes p0 = {p0:.1e}, ni = {ni:.1e} cm^-3")
print(f"tau_r = {tau_r*1e6:.1f} us, thickness = {thickness*1e4:.0f} um")
print(f"traps Nt = {Nt:.1e} cm^-3, depth = {depth_eV:.2f} eV")
print(f"cn = {cn:.1e} cm^3/s, mu_n = {mu_n:.0f}, mu_p = {mu_p:.0f} cm2/Vs")
print(f"band density Nc = {band_density(T):.3e} cm^-3")
print(f"n1 = {n1:.3e} cm^-3, b = {b:.3f}, B = b*Nt = {B:.2e} cm^-3")

print("STEADY LIGHT (densities in cm^-3, lifetimes in us)")
print("G cm^-3/s   dn        nt        dn_app    true   apparent no-trap")
for target in [1e10, 1e11, 1e12, 1e13, 1e14, 1e15]:
    G = target / tau_r
    y = steady(G)
    dn, nt = y[0] * SCALE, y[2] * SCALE
    n_app = apparent_density(y)
    true, app = dn / G, n_app / G
    bare = apparent_density(steady(G, traps=0.0)) / G
    # the deep level has equal capture times for electrons and holes here,
    # so constant tau_r holds up to a correction of relative size dn/p0
    assert abs(true / tau_r - 1) < 1.2 * dn / p0 + 1e-5
    assert abs(bare / tau_r - 1) < 1.2 * dn / p0 + 1e-5
    assert abs(app / true / (1 + B / (dn + n1)) - 1) < 1e-4
    half = (n_app - n1 - B) / 2
    recovered = half + np.sqrt(half**2 + n1 * n_app)
    assert abs(recovered / dn - 1) < 1e-3
    print(f"{G:.2e}  {dn:.2e}  {nt:.2e}  {n_app:.2e}  {true*1e6:5.2f}"
          f"  {app*1e6:7.2f}  {bare*1e6:5.2f}")
    if target == 1e12:
        mid_dn, mid_nt, mid_rec = dn, nt, recovered
        mid_share = mu_p * nt / (mu_n * dn + mu_p * y[1] * SCALE)
    if target == 1e14:
        bright = y
        pole_form = tau_r * n_app / (n_app - B)
        # full traps and constant tau_r are each good to about 1 percent
        assert abs(pole_form / app - 1) < 0.02
        pole_us, pole_app_us = pole_form * 1e6, app * 1e6
print(f"dn = 1e12 row: trapped-charge share of signal = {mid_share:.3f}")
print(f"  free density recovered from dn_app = {mid_rec:.3e} cm^-3")
print(f"dn = 1e14 row: full-trap formula {pole_us:.2f} us,"
      f" simulation {pole_app_us:.2f} us")

# --- steepest part of the rise ---
n_steep = np.sqrt(n1 * (n1 + B))
logs = []
for factor in (0.95, 1.05):
    G = factor * n_steep / tau_r
    y = steady(G)
    logs.append([np.log(y[0]), np.log(apparent_density(y) / G)])
slope_sim = (logs[1][1] - logs[0][1]) / (logs[1][0] - logs[0][0])
r0, r1 = np.sqrt(n1), np.sqrt(n1 + B)
slope_formula = -(r1 - r0) / (r1 + r0)
assert abs(slope_sim - slope_formula) < 2e-3
print(f"log slope against dn where the formula is steepest: simulation {slope_sim:.4f},"
      f" formula {slope_formula:.4f}, at dn = {n_steep:.2e} cm^-3")

# --- light switched off ---
times = [0.0, 100.0, 200.0, 1000.0, 5000.0, 20000.0, 25000.0]
decay = evolve(bright, 0.0, Nt, 0.0, times)
bare_start = steady(1e14 / tau_r, traps=0.0)
bare_decay = evolve(bare_start, 0.0, 0.0, 0.0, times[:4])
print("LIGHT OFF, starting from the dn = 1e14 row")
print("t us    dn cm^-3   nt cm^-3   dp cm^-3   signal mS/cm")
for i in range(5):
    d = decay[:, i]
    print(f"{times[i]:6.0f}  {d[0]*SCALE:.2e}   {d[2]*SCALE:.2e}   "
          f"{d[1]*SCALE:.2e}   {conductivity(d)*1e3:.4f}")
left = conductivity(decay[:, 2]) / conductivity(decay[:, 0])
left_bare = conductivity(bare_decay[:, 2]) / conductivity(bare_decay[:, 0])
assert left > 100 * left_bare
print(f"signal left at 200 us: {left:.3f} with traps,"
      f" {left_bare:.1e} without")
late = 5000.0 / np.log(conductivity(decay[:, 5]) / conductivity(decay[:, 6]))
tau_t, tau_g = 1 / (cn * Nt), 1 / (cn * n1)
total = 1 / tau_r + 1 / tau_t + 1 / tau_g
root = np.sqrt(total**2 - 4 / (tau_r * tau_g))
slow = (total + root) / 2 * tau_r * tau_g
time_sum = tau_r * (1 + Nt / n1) + tau_g
assert abs(late / (slow * 1e6) - 1) < 3e-3
assert abs(slow / time_sum - 1) < 1e-3
print(f"tau_t = {tau_t*1e6:.2f} us, tau_g = {tau_g*1e6:.1f} us")
print(f"late decay time: simulation {late:.1f} us, slow root"
      f" {slow*1e6:.1f} us, sum rule {time_sum*1e6:.1f} us")

# --- hole capture by the traps, low-injection limit ---
print("HOLE CAPTURE, low-injection limit (lifetimes in us)")
G = 1e8 / tau_r
for cp in [0.0, 1e-14, 1e-13, 1e-11]:
    y = steady(G, cp=cp)
    K = n1 + cp * p0 / cn
    formula = (1 + B / K) / (1 / tau_r + cp * p0 * Nt / K)
    app = apparent_density(y) / G
    assert abs(app / formula - 1) < 1e-3
    print(f"cp = {cp:.0e} cm^3/s: apparent {app*1e6:.2f},"
          f" formula {formula*1e6:.2f}, true {y[0]*SCALE/G*1e6:.2f}")

# --- do holes gather around a fixed pattern of trapped electrons? ---
# lengths in Debye lengths, times in dielectric relaxation times
debye = np.sqrt(eps * kT_eV / (q * p0))           # cm
t_diel = eps / (q * mu_p * p0)
period = 1e-4                                     # cm
k = 2 * np.pi * debye / period
M = 32
phase = 2 * np.pi * np.arange(M) / M
trapped = 0.5 * Nt / p0 * (1 + np.cos(phase))
wave = k * np.fft.fftfreq(M, 1 / M)
wave[M // 2] = 0.0


def derivative(f):
    return np.fft.ifft(1j * wave * np.fft.fft(f)).real


def hole_motion(t, p):
    charge = np.fft.fft(p - 1 - trapped)
    pot = np.zeros(M, complex)
    ok = wave != 0
    pot[ok] = charge[ok] / wave[ok]**2
    slope = np.fft.ifft(1j * wave * pot).real
    return derivative(derivative(p) + p * slope)


start = np.full(M, 1 + trapped.mean())
run = solve_ivp(hole_motion, (0, 15), start, t_eval=[1.0, 15.0],
                rtol=1e-9, atol=1e-12)
amp = 2 * (run.y.T @ np.cos(phase)) / M / (0.5 * Nt / p0)
# mean hole density exceeds p0 by half a percent, hence the tolerance
assert abs(amp[1] * (1 + k**2) - 1) < 0.01
assert abs(amp[0] / amp[1] / (1 - np.exp(-(1 + k**2))) - 1) < 0.01
print("NEUTRALITY")
print(f"Debye length {debye*1e7:.1f} nm, dielectric time {t_diel*1e12:.2f} ps")
print(f"pattern of period {period*1e4:.1f} um: holes/trapped = {amp[1]:.4f},"
      f" formula {1/(1+k**2):.4f}")

# --- sizes of neglected effects, with rough silicon coefficients ---
auger, radiative = 1e-30 * p0**2, 5e-15 * p0
diffusion_time = thickness**2 / (np.pi**2 * kT_eV * mu_n)


def hole_mobility(doping):
    return 45 + 426 / (1 + (doping / 2.2e17)**0.72)


mob_slope = (np.log(hole_mobility(1.01 * p0) / hole_mobility(0.99 * p0))
             / np.log(1.01 / 0.99))
bending = 2 * kT_eV * np.log(p0 / ni)
splitting = kT_eV * np.log(mid_dn / n0)
regained = 2 * np.sqrt(2 * eps * p0 / q) * (
    np.sqrt(bending) - np.sqrt(bending - splitting))
n1_warm = half_filling_density(330.0)
print("NEGLECTED EFFECTS (rough sizes)")
print(f"Auger + radiative share of 1/tau_r: {(auger+radiative)*tau_r:.4f}")
print(f"diffusion time across wafer: {diffusion_time*1e6:.2f} us")
print(f"mobility change / trapped-hole signal, traps charged when full: {abs(mob_slope):.3f}")
print(f"two inverted faces, dn = 1e12: regained holes at most {regained:.2e} cm^-2")
print(f"  holes held by traps there: {mid_nt*thickness:.2e} cm^-2")
print(f"degeneracy correction, holes: {p0/band_density(T)/2**1.5:.1e}")
print(f"plateau tau_r(1+B/n1) at fixed trap depth: {tau_r*(1+B/n1)*1e6:.1f} us at 300 K,"
      f" {tau_r*(1+B/n1_warm)*1e6:.1f} us at 330 K")
print("done: every assertion held")
```

Printed output:

```
INPUTS: rough values for a p-type silicon wafer
T = 300 K, holes p0 = 1.0e+16, ni = 1.0e+10 cm^-3
tau_r = 20.0 us, thickness = 180 um
traps Nt = 1.0e+14 cm^-3, depth = 0.45 eV
cn = 1.0e-08 cm^3/s, mu_n = 1200, mu_p = 400 cm2/Vs
band density Nc = 2.816e+19 cm^-3
n1 = 7.763e+11 cm^-3, b = 0.250, B = b*Nt = 2.50e+13 cm^-3
STEADY LIGHT (densities in cm^-3, lifetimes in us)
G cm^-3/s   dn        nt        dn_app    true   apparent no-trap
5.00e+14  1.00e+10  1.27e+12  3.28e+11  20.00   655.88  20.00
5.00e+15  1.00e+11  1.14e+13  2.95e+12  20.00   590.57  20.00
5.00e+16  1.00e+12  5.63e+13  1.51e+13  20.00   301.50  20.00
5.00e+17  1.00e+13  9.28e+13  3.32e+13  20.02    66.42  20.02
5.00e+18  1.01e+14  9.92e+13  1.26e+14  20.20    25.16  20.20
5.00e+19  1.10e+15  9.99e+13  1.12e+15  21.96    22.46  21.98
dn = 1e12 row: trapped-charge share of signal = 0.934
  free density recovered from dn_app = 1.000e+12 cm^-3
dn = 1e14 row: full-trap formula 24.96 us, simulation 25.16 us
log slope against dn where the formula is steepest: simulation -0.7037, formula -0.7042, at dn = 4.47e+12 cm^-3
LIGHT OFF, starting from the dn = 1e14 row
t us    dn cm^-3   nt cm^-3   dp cm^-3   signal mS/cm
     0  1.01e+14   9.92e+13   2.00e+14   32.2485
   100  3.82e+12   8.63e+13   9.01e+13   6.5098
   200  1.96e+12   7.49e+13   7.69e+13   5.3064
  1000  4.89e+11   4.06e+13   4.10e+13   2.7246
  5000  5.38e+10   6.81e+12   6.86e+12   0.4500
signal left at 200 us: 0.165 with traps, 4.6e-05 without
tau_t = 1.00 us, tau_g = 128.8 us
late decay time: simulation 2723.8 us, slow root 2724.1 us, sum rule 2725.1 us
HOLE CAPTURE, low-injection limit (lifetimes in us)
cp = 0e+00 cm^3/s: apparent 663.98, formula 664.06, true 20.00
cp = 1e-14 cm^3/s: apparent 522.84, formula 522.88, true 15.94
cp = 1e-13 cm^3/s: apparent 179.92, formula 179.93, true 6.09
cp = 1e-11 cm^3/s: apparent 3.39, formula 3.39, true 1.02
NEUTRALITY
Debye length 40.9 nm, dielectric time 1.62 ps
pattern of period 1.0 um: holes/trapped = 0.9384, formula 0.9381
NEGLECTED EFFECTS (rough sizes)
Auger + radiative share of 1/tau_r: 0.0030
diffusion time across wafer: 1.06 us
mobility change / trapped-hole signal, traps charged when full: 0.063
two inverted faces, dn = 1e12: regained holes at most 2.57e+11 cm^-2
  holes held by traps there: 1.01e+12 cm^-2
degeneracy correction, holes: 1.3e-04
plateau tau_r(1+B/n1) at fixed trap depth: 664.1 us at 300 K, 134.7 us at 330 K
done: every assertion held
```
